# Surface-optical phonon scattering of channel electrons and the high-k mobility penalty: a program that tests the result

```python
"""
Result under test: an electron at height z above a polar half-space couples to
its surface-optical phonons with (Hartree atomic units, A = area)
    A |M_q|^2 = (2 pi w_S / q) D exp(-2 q z),
    D = 1/(e_inf + e_s) - 1/(e_0 + e_s),
    w_S^2 = w_T^2 (e_0 + e_s)/(e_inf + e_s).
e_s: permittivity of the channel side; e_inf, e_0: high-frequency and static
permittivity of the oxide; w_T: transverse phonon frequency; W: ionic
oscillator strength, e(w) = e_inf + W^2/(w_T^2 - w^2).
The phonon-limited mobility follows from the linear Boltzmann equation for
nondegenerate electrons of a two-dimensional parabolic band.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HARTREE_MEV = 1000 * sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
TIME_AU = sc.physical_constants["atomic unit of time"][0]
MOBILITY_CM2 = sc.e * TIME_AU / sc.m_e * 1e4      # atomic unit in cm^2/(V s)

temperature = 300.0
kT = sc.k * temperature / sc.e * 1000 / HARTREE_MEV
mass = 0.2
eps_s = 12.0
eps_inf = 4.0
W = 60.0 / HARTREE_MEV
transverse_meV = {"hard": 60.0, "medium": 30.0, "soft": 15.0}
nm = 1.0 / BOHR_NM                                # one nanometre in bohr


def surface_mode(w_t):
    """Static permittivity, surface frequency and strength D."""
    eps_0 = eps_inf + W**2 / w_t**2
    w_s = w_t * np.sqrt((eps_0 + eps_s) / (eps_inf + eps_s))
    strength = 1 / (eps_inf + eps_s) - 1 / (eps_0 + eps_s)
    return eps_0, w_s, strength


def coupling(q, z, w_s, strength):
    """Area times squared matrix element."""
    return 2 * np.pi * w_s * strength * np.exp(-2 * q * z) / q


def phonon_number(w):
    return 1 / np.expm1(w / kT)


def lattice_modes(q, w_t, cells=300):
    """Diagonalize lattice oscillators in z<0 with their electric field.

    Returns frequencies, heights of the nodes, and the potential of each mode
    per unit normal coordinate (unit area). The potential is piecewise linear
    and vanishes at both far ends, eight decay lengths from the interface.
    """
    h = 8 / q / cells
    total = 2 * cells
    row = np.arange(total)
    average = np.zeros((total, total + 1))
    slope = np.zeros((total, total + 1))
    average[row, row] = average[row, row + 1] = 0.5
    slope[row, row] = -1 / h
    slope[row, row + 1] = 1 / h
    b_par = q * average[:, 1:-1]
    b_perp = slope[:, 1:-1]
    eps = np.where(row < cells, eps_inf, eps_s)[:, None]
    stiffness = h / (4 * np.pi) * (b_par.T @ (eps * b_par)
                                 + b_perp.T @ (eps * b_perp))
    gradient = np.vstack([b_par[:cells], b_perp[:cells]])
    charge = W / np.sqrt(4 * np.pi)
    source = charge * np.sqrt(h) * gradient.T
    response = np.linalg.solve(stiffness, source)
    dynamical = w_t**2 * np.eye(2 * cells) + source.T @ response
    dynamical = (dynamical + dynamical.T) / 2
    squared, vectors = np.linalg.eigh(dynamical)
    heights = (np.arange(1, total) - cells) * h
    return np.sqrt(squared), heights, response @ vectors


def mobility(w_s, strength, z, background=0.0, levels=None,
             angles=400, nodes=16):
    """Boltzmann mobility on energy ladders, with scattering-in terms."""
    if levels is None:
        levels = int(20 * kT / w_s) + 3
    number = phonon_number(w_s)
    x, weights = np.polynomial.legendre.leggauss(nodes)
    theta = 2 * np.pi * np.arange(angles) / angles
    numerator = denominator = 0.0
    for start, weight in zip(w_s * (x + 1) / 2, weights):
        energy = start + w_s * np.arange(levels)
        k = np.sqrt(2 * mass * energy)
        low, high = k[:-1, None], k[1:, None]
        q = np.sqrt(low**2 + high**2 - 2 * low * high * np.cos(theta))
        kernel = mass / (2 * np.pi) * coupling(q, z, w_s, strength)
        kernel *= 2 * np.pi / angles
        out = kernel.sum(axis=1)
        out_cos = (kernel * np.cos(theta)).sum(axis=1)
        diagonal = np.full(levels, background)
        diagonal[:-1] += number * out
        diagonal[1:] += (number + 1) * out
        matrix = (np.diag(diagonal) - np.diag(number * out_cos, 1)
                  - np.diag((number + 1) * out_cos, -1))
        velocity = k / mass
        deviation = np.linalg.solve(matrix, velocity)
        boltzmann = np.exp(-energy / kT)
        numerator += weight * np.sum(boltzmann * velocity * deviation)
        denominator += weight * boltzmann.sum()
    return numerator / (2 * kT * denominator)


def mobility_master(w_s, strength, z, levels, angles, nodes):
    """Same physics from the field-driven master equation, all angles kept."""
    number = phonon_number(w_s)
    x, weights = np.polynomial.legendre.leggauss(nodes)
    theta = np.tile(2 * np.pi * np.arange(angles) / angles, levels)
    level = np.repeat(np.arange(levels), angles)
    step = level[None, :] - level[:, None]
    occupation = np.where(step == 1, number,
                          np.where(step == -1, number + 1, 0.0))
    current = density = 0.0
    for start, weight in zip(w_s * (x + 1) / 2, weights):
        energy = start + w_s * level
        k = np.sqrt(2 * mass * energy)
        kx, ky = k * np.cos(theta), k * np.sin(theta)
        q = np.hypot(kx[:, None] - kx, ky[:, None] - ky)
        q[occupation == 0] = 1.0
        rate = (mass / (2 * np.pi) * coupling(q, z, w_s, strength)
                * occupation * 2 * np.pi / angles)
        equilibrium = np.exp(-energy / kT)
        collision = rate.T - np.diag(rate.sum(axis=1))
        # This rank-one term fixes the particle number of the response to zero.
        scale = rate.sum(axis=1).mean() / equilibrium.sum()
        collision -= scale * equilibrium[:, None]
        drive = -kx / mass * equilibrium / kT
        response = np.linalg.solve(collision, drive)
        current += weight * np.sum(kx / mass * response)
        density += weight * equilibrium.sum()
    return current / density


oxides = {name: surface_mode(value / HARTREE_MEV)
          for name, value in transverse_meV.items()}

# Microscopic lattice against the closed formulas.
q_test = 1.0 / nm
lattice_report = {}
for name, (eps_0, w_s, strength) in oxides.items():
    w_t = transverse_meV[name] / HARTREE_MEV
    w_l = w_t * np.sqrt(eps_0 / eps_inf)
    freq, heights, potential = lattice_modes(q_test, w_t)
    interface = np.argmin(abs(heights))
    surface = np.argmax(abs(potential[interface]))
    assert abs(freq[surface] / w_s - 1) < 1e-3
    assert np.sum(abs(freq / w_t - 1) < 1e-6) == 300
    assert np.sum(abs(freq / w_l - 1) < 1e-6) == 299
    for qz in (0.0, 0.5, 1.0, 2.0):
        node = np.argmin(abs(heights * q_test - qz))
        z = heights[node]
        zero_point = potential[node]**2 / (2 * freq)
        expected = coupling(q_test, z, w_s, strength)
        assert abs(zero_point[surface] / expected - 1) < 2e-3
        others = zero_point.sum() - zero_point[surface]
        assert abs(others) < 1e-8 * zero_point[surface]
        static_sum = np.sum(potential[node]**2 / freq**2)
        static_formula = (4 * np.pi * strength / q_test
                          * np.exp(-2 * q_test * z))
        assert abs(static_sum / static_formula - 1) < 2e-3
    lattice_report[name] = (freq[surface],
                            potential[interface, surface]**2
                            / (2 * freq[surface]))
    # Softening at fixed oscillator strength.
    assert abs(strength * w_s**2 / (W / (eps_inf + eps_s))**2 - 1) < 1e-12


# Second-order energy of a fixed electron against image charges.
def image_energy(eps, z):
    return (eps_s - eps) / (4 * z * eps_s * (eps_s + eps))


eps_0, w_s, strength = oxides["soft"]
z_one, z_three = 1.0 * nm, 3.0 * nm
integral = quad(lambda t: (t / z_one) * coupling(t / z_one, z_one, w_s, strength)
                / (2 * np.pi * w_s) / z_one, 0, 40)[0]
polarization_energy = -integral
image_difference = image_energy(eps_0, z_one) - image_energy(eps_inf, z_one)
assert abs(polarization_energy / image_difference - 1) < 1e-7

# Ladder solution against the angle-resolved master equation.
ladder_check = mobility(w_s, strength, z_one, levels=12, nodes=4)
master_check = mobility_master(w_s, strength, z_one, 12, 72, 4)
assert abs(ladder_check / master_check - 1) < 1e-3

# Mobilities, convergence and ordering.
mu_one, mu_three, mu_total, mu_matthiessen = {}, {}, {}, {}
mu_background = 500.0 / MOBILITY_CM2
background_rate = 1 / (mass * mu_background)
for name, (_, w, d) in oxides.items():
    mu_one[name] = mobility(w, d, z_one)
    mu_three[name] = mobility(w, d, z_three)
    fine = mobility(w, d, z_one, levels=int(20 * kT / w) + 9,
                    angles=800, nodes=32)
    assert abs(mu_one[name] / fine - 1) < 1e-4
    mu_total[name] = mobility(w, d, z_one, background=background_rate)
    mu_matthiessen[name] = 1 / (1 / mu_one[name] + 1 / mu_background)
    assert mu_total[name] <= mu_matthiessen[name] * (1 + 1e-9)
    assert mu_three[name] > mu_one[name]
assert mu_one["hard"] > mu_one["medium"] > mu_one["soft"]
assert mu_total["hard"] > mu_total["medium"] > mu_total["soft"]

# Change the strength alone, then the phonon energy alone.
mu_mixed = mobility(oxides["hard"][1], oxides["soft"][2], z_one)
strength_factor = mu_one["hard"] / mu_mixed
energy_factor = mu_mixed / mu_one["soft"]
assert strength_factor > 1 and energy_factor > 1

print(f"temperature {temperature:.0f} K, kT {kT * HARTREE_MEV:.2f} meV")
print(f"mass {mass} m_e, e_s {eps_s:.0f}, e_inf {eps_inf:.0f}")
print(f"oscillator strength W {W * HARTREE_MEV:.0f} meV")
print(f"limit of D for w_T to 0: {1 / (eps_inf + eps_s):.4f}")
print(f"limit of w_S for w_T to 0: "
      f"{W / np.sqrt(eps_inf + eps_s) * HARTREE_MEV:.2f} meV")
area_unit = HARTREE_MEV**2 * BOHR_NM**2
for name, (e0, w, d) in oxides.items():
    q_typical = np.sqrt(2 * mass * w) / BOHR_NM
    print(f"{name}: w_T {transverse_meV[name]:.0f} meV, e_0 {e0:.1f}")
    print(f"  w_S formula {w * HARTREE_MEV:.3f} meV, "
          f"lattice {lattice_report[name][0] * HARTREE_MEV:.3f} meV")
    print(f"  D {d:.5f}, phonon number {phonon_number(w):.4f}")
    print(f"  A|M|^2 at q=1/nm, z=0: formula "
          f"{coupling(q_test, 0, w, d) * area_unit:.1f} meV^2 nm^2")
    print(f"    from lattice {lattice_report[name][1] * area_unit:.1f} meV^2 nm^2")
    print(f"  A|M|^2 at q=1/nm, z=1 nm: "
          f"{coupling(q_test, z_one, w, d) * area_unit:.1f} meV^2 nm^2")
    print(f"  sqrt(2 m w_S) {q_typical:.3f} 1/nm")
    print(f"  phonon mobility, z=1 nm: "
          f"{mu_one[name] * MOBILITY_CM2:.0f} cm^2/(V s)")
    print(f"  phonon mobility, z=3 nm: "
          f"{mu_three[name] * MOBILITY_CM2:.0f} cm^2/(V s)")
    print(f"  with background, z=1 nm: "
          f"{mu_total[name] * MOBILITY_CM2:.1f} cm^2/(V s)")
    print(f"  Matthiessen value: "
          f"{mu_matthiessen[name] * MOBILITY_CM2:.1f} cm^2/(V s)")
print(f"background mobility {mu_background * MOBILITY_CM2:.0f} cm^2/(V s)")
print(f"hard/soft mobility ratio, z=1 nm: {mu_one['hard'] / mu_one['soft']:.2f}")
print(f"hard/soft mobility ratio, z=3 nm: "
      f"{mu_three['hard'] / mu_three['soft']:.2f}")
print(f"strength factor, z=1 nm: {strength_factor:.2f}")
print(f"phonon-energy factor, z=1 nm: {energy_factor:.2f}")
print(f"soft oxide, fixed electron at 1 nm: phonon energy "
      f"{polarization_energy * HARTREE_MEV:.3f} meV")
print(f"  image-charge difference {image_difference * HARTREE_MEV:.3f} meV")
print(f"soft oxide check, 12 levels: ladder "
      f"{ladder_check * MOBILITY_CM2:.2f} cm^2/(V s)")
print(f"  master equation {master_check * MOBILITY_CM2:.2f} cm^2/(V s)")
print("verified")
```

Running it gives:

```
temperature 300 K, kT 25.85 meV
mass 0.2 m_e, e_s 12, e_inf 4
oscillator strength W 60 meV
limit of D for w_T to 0: 0.0625
limit of w_S for w_T to 0: 15.00 meV
hard: w_T 60 meV, e_0 5.0
  w_S formula 61.847 meV, lattice 61.847 meV
  D 0.00368, phonon number 0.1006
  A|M|^2 at q=1/nm, z=0: formula 2057.2 meV^2 nm^2
    from lattice 2057.2 meV^2 nm^2
  A|M|^2 at q=1/nm, z=1 nm: 278.4 meV^2 nm^2
  sqrt(2 m w_S) 0.570 1/nm
  phonon mobility, z=1 nm: 29383 cm^2/(V s)
  phonon mobility, z=3 nm: 444616 cm^2/(V s)
  with background, z=1 nm: 476.7 cm^2/(V s)
  Matthiessen value: 491.6 cm^2/(V s)
medium: w_T 30 meV, e_0 8.0
  w_S formula 33.541 meV, lattice 33.541 meV
  D 0.01250, phonon number 0.3760
  A|M|^2 at q=1/nm, z=0: formula 3793.3 meV^2 nm^2
    from lattice 3793.3 meV^2 nm^2
  A|M|^2 at q=1/nm, z=1 nm: 513.4 meV^2 nm^2
  sqrt(2 m w_S) 0.420 1/nm
  phonon mobility, z=1 nm: 2125 cm^2/(V s)
  phonon mobility, z=3 nm: 19861 cm^2/(V s)
  with background, z=1 nm: 378.4 cm^2/(V s)
  Matthiessen value: 404.8 cm^2/(V s)
soft: w_T 15 meV, e_0 20.0
  w_S formula 21.213 meV, lattice 21.213 meV
  D 0.03125, phonon number 0.7863
  A|M|^2 at q=1/nm, z=0: formula 5997.7 meV^2 nm^2
    from lattice 5997.7 meV^2 nm^2
  A|M|^2 at q=1/nm, z=1 nm: 811.7 meV^2 nm^2
  sqrt(2 m w_S) 0.334 1/nm
  phonon mobility, z=1 nm: 535 cm^2/(V s)
  phonon mobility, z=3 nm: 3385 cm^2/(V s)
  with background, z=1 nm: 245.3 cm^2/(V s)
  Matthiessen value: 258.3 cm^2/(V s)
background mobility 500 cm^2/(V s)
hard/soft mobility ratio, z=1 nm: 54.97
hard/soft mobility ratio, z=3 nm: 131.35
strength factor, z=1 nm: 8.50
phonon-energy factor, z=1 nm: 6.47
soft oxide, fixed electron at 1 nm: phonon energy -22.499 meV
  image-charge difference -22.499 meV
soft oxide check, 12 levels: ladder 532.74 cm^2/(V s)
  master equation 532.71 cm^2/(V s)
verified
```
